**Two forms of a soft-Coulomb atom coupled to one cavity mode**

The program diagonalizes the velocity and length forms of the Pauli-Fierz Hamiltonian for one electron in $V(x)=-1/\sqrt{x^2+1}$, with mode frequency $\omega$, coupling $\lambda$, electron spacing $h$, walls at $\pm L$ and Fock states $n\le N$. At $\omega=0.4$ hartree and $\lambda=0.2$ atomic units, both forms give a ground energy of $-0.457929$ hartree, and their two lowest energies agree within $3\times10^{-10}$ hartree. The program asserts this agreement to $10^{-6}$ hartree, the shear that links the ground states, and the fall of the Fock-basis energies towards their limits from above. It also asserts the predicted $h^2$ coefficients within 3%, the logarithm of the wall-error ratio between $L=8$ and 10 bohr within 4% and the weak-coupling photon numbers within 1%. Further assertions cover the agreement of the finest $Q$ grid with the Fock basis and the hopping that restores equality of the forms at finite $h$. At $N=1$ the output shows a smaller ground-state error for the length form at $\omega=0.1$ hartree and for the velocity form at $\omega=1.6$ hartree. Two faulty variants show an energy below the true ground state when the truncated $P$ is squared at $N=0$, and an energy that falls with box size when $\lambda^2x^2/2$ is omitted.

## Verification by program

```python
"""Soft-Coulomb atom plus one cavity mode: two equivalent Pauli-Fierz forms.
Atomic units, electron charge -1, V(x) = -1/sqrt(x^2+1), A = (lam/omega) P.
Velocity: (p+A)^2/2 + V + (P^2+omega^2 Q^2)/2
Length:   p^2/2 + V + P^2/2 + omega^2 (Q+lam x/omega)^2/2
Under test: equal spectra in the complete limit, and the predicted errors
from grid spacing h, hard walls at +-L, and Fock cutoff N (states n=0..N).
x, p: electron position, momentum; Q, P: mode coordinate, momentum.
"""
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh, expm
from scipy.sparse.linalg import splu, eigsh, LinearOperator
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
FORMS = ("length", "velocity")
omega, lam, nmax = 0.4, 0.2, 16


def sinc_matrices(points):
    """Return p^2 and d/dx in a sinc basis on uniform points."""
    step = points[1] - points[0]
    k = np.arange(len(points))
    d = k[:, None] - k[None, :]
    safe = np.where(d == 0, 1, d)
    sign = 1.0 - 2.0 * (np.abs(d) % 2)
    p2 = np.where(d == 0, np.pi**2 / 3, 2 * sign / safe**2) / step**2
    deriv = np.where(d == 0, 0.0, sign / safe) / step
    return p2, deriv


def sinc_electron(half_width=15.0, step=0.3):
    n = int(round(half_width / step))
    x = step * np.arange(-n, n + 1)
    return (x,) + sinc_matrices(x)


def difference_electron(wall, step):
    """Three-point differences, wave function zero at x=+-wall."""
    n = int(round(2 * wall / step)) - 1
    x = -wall + step * np.arange(1, n + 1)
    up = sp.eye(n, k=1)
    p2 = (2 * sp.eye(n) - up - up.T) / step**2
    return x, p2, (up - up.T) / (2 * step)


def fock_mode(cutoff, w):
    """Projected d/dQ, P^2, Q, Q^2; squares are taken before truncation."""
    b = np.diag(np.sqrt(np.arange(1, cutoff + 4)), 1)
    dq = np.sqrt(w / 2) * (b - b.T)
    q = (b + b.T) / np.sqrt(2 * w)
    n = cutoff + 1
    return dq[:n, :n], -(dq @ dq)[:n, :n], q[:n, :n], (q @ q)[:n, :n]


def grid_mode(half_width, step):
    n = int(round(half_width / step))
    q = step * np.arange(-n, n + 1)
    p2, dq = sinc_matrices(q)
    return dq, p2, np.diag(q), np.diag(q**2)


def potential(x):
    return -1 / np.sqrt(x**2 + 1)


def hamiltonian(form, electron, mode, w, g):
    x, p2, dx = electron
    dq, pp, q, qq = mode
    ix, im = sp.eye(len(x)), sp.eye(len(q))
    h = sp.kron(p2 / 2 + sp.diags(potential(x)), im)
    h = h + sp.kron(ix, (pp + w**2 * qq) / 2)
    if form == "velocity":
        h = h - (g / w) * sp.kron(dx, dq)
        h = h + (g / w)**2 / 2 * sp.kron(ix, pp)
    else:
        h = h + g * w * sp.kron(sp.diags(x), q)
        h = h + g**2 / 2 * sp.kron(sp.diags(x**2), im)
    return h.tocsc()


def dense_low(h, count=2):
    return eigh(h.toarray(), subset_by_index=[0, count - 1])


def sparse_low(h, count=2, shift=-0.8):
    """Lowest energies by inverse iteration; shift lies below the spectrum."""
    n = h.shape[0]
    lu = splu((h - shift * sp.eye(n)).tocsc(), permc_spec="NATURAL")
    inverse = LinearOperator((n, n), matvec=lu.solve, dtype=float)
    start = np.random.default_rng(1).normal(size=n)
    val = eigsh(inverse, k=count, which="LA", v0=start,
                return_eigenvectors=False)
    return np.sort(shift + 1 / val)


# Isolated atom and converged coupled states
electron = sinc_electron()
x, p2x, dx = electron
atom_e, atom_v = eigh(p2x / 2 + np.diag(potential(x)))
x_k0 = atom_v.T @ (x * atom_v[:, 0])
gaps = atom_e - atom_e[0]
fock = fock_mode(nmax, omega)
ref, psi = {}, {}
for form in FORMS:
    ref[form], vec = dense_low(hamiltonian(form, electron, fock, omega, lam))
    psi[form] = vec[:, 0].reshape(len(x), nmax + 1)
form_gap = np.max(np.abs(ref["length"] - ref["velocity"]))
assert form_gap < 1e-6
e_ref = ref["length"][0]
assert e_ref > atom_e[0] + omega / 2
print(f"omega = {omega} hartree, lambda = {lam} a.u., softening = 1 bohr")
print(f"mode volume 4 pi/lambda^2 = {4*np.pi/lam**2:.2f} bohr^3")
print(f"atom: E0 = {atom_e[0]:.6f}, E1-E0 = {gaps[1]:.6f} hartree")
print(f"atom: <x^2> = {np.sum(x_k0**2):.5f} bohr^2")
print(f"reference: sinc step 0.3 bohr, half-width 15 bohr, N = {nmax}")
for form in FORMS:
    e = ref[form]
    print(f"{form}: ground {e[0]:.8f}, first excited {e[1]:.8f} hartree")
print(f"length form in eV: ground {e_ref*HARTREE_EV:.5f},"
      f" excitation {(ref['length'][1]-e_ref)*HARTREE_EV:.5f}")
print(f"largest difference of forms = {form_gap:.1e} hartree")

# The gauge transformation as a shear of the wave function
sheared = np.array([expm(lam / omega * xi * fock[0]) @ row
                    for xi, row in zip(x, psi["velocity"])])
overlap = abs(np.sum(sheared * psi["length"]))
assert overlap > 1 - 1e-5
print(f"1 - overlap after shear = {1-overlap:.1e}")

# Fock cutoff, both states
print("Fock errors (hartree): N, length E0 E1, velocity E0 E1")
previous = {form: np.full(2, np.inf) for form in FORMS}
for cutoff in (1, 2, 3, 4, 6, 8):
    row = []
    for form in FORMS:
        h = hamiltonian(form, electron, fock_mode(cutoff, omega), omega, lam)
        err = dense_low(h)[0] - ref[form]
        assert np.all(err > -1e-10) and np.all(err < previous[form] + 1e-10)
        previous[form] = err
        row.extend(err)
    print(f" {cutoff}: " + " ".join(f"{v:.2e}" for v in row))

# Fault: square of truncated P in the A^2 term
faulty = []
for cutoff in (0, 1, 2):
    mode = fock_mode(cutoff, omega)
    h = hamiltonian("velocity", electron, mode, omega, lam)
    change = -mode[0] @ mode[0] - mode[1]
    h = h + (lam / omega)**2 / 2 * sp.kron(sp.eye(len(x)), change)
    faulty.append(dense_low(h)[0][0] - e_ref)
assert faulty[0] < -1e-5
print("truncated-P-squared errors, N=0,1,2 (hartree): "
      + " ".join(f"{v:.2e}" for v in faulty))

# Weak-coupling photon numbers, full diagonalization against atomic sums
weak = 0.02
sums = {"length": weak**2 * omega / 2
        * np.sum(x_k0**2 / (omega + gaps)**2),
        "velocity": weak**2 / (2 * omega)
        * np.sum(gaps**2 * x_k0**2 / (omega + gaps)**2)}
for form in FORMS:
    h = hamiltonian(form, electron, fock_mode(3, omega), omega, weak)
    state = dense_low(h)[1][:, 0].reshape(len(x), 4)
    number = np.sum(state**2 * np.arange(4))
    assert abs(number / sums[form] - 1) < 0.01
    print(f"lambda={weak}, {form}: photons {number:.4e},"
          f" sum {sums[form]:.4e}")

# Slow and fast modes: which form has the smaller error at N=1?
for w in (0.1, 1.6):
    h = hamiltonian("length", electron, fock_mode(12, w), w, lam)
    limit = dense_low(h)[0][0]
    err = {}
    for form in FORMS:
        h = hamiltonian(form, electron, fock_mode(1, w), w, lam)
        err[form] = dense_low(h)[0][0] - limit
    assert (err["length"] < err["velocity"]) == (w < gaps[1])
    print(f"omega={w} hartree, N=1 errors: length {err['length']:.2e},"
          f" velocity {err['velocity']:.2e} hartree")

# Photon number conditional on electron position
conditional = {}
for position in (3.0, 6.0, 9.0):
    j = np.argmin(abs(x - position))
    for form in FORMS:
        weight = psi[form][j]**2
        conditional[form] = weight @ np.arange(nmax + 1) / weight.sum()
    print(f"photons at x={position:.0f} bohr: length"
          f" {conditional['length']:.4f},"
          f" velocity {conditional['velocity']:.4f}")
assert conditional["length"] > 2 * conditional["velocity"]

# Product grid in x and Q against Fock basis on the same x grid
coarse = difference_electron(12.0, 0.2)
fock_e = {form: sparse_low(hamiltonian(form, coarse, fock, omega, lam))
          for form in FORMS}
print("Q grid: step, half-width (a.u.), length and velocity E0 errors")
for step, width in ((2.0, 10.0), (1.5, 10.5), (1.0, 4.0),
                    (1.0, 6.0), (1.0, 10.0)):
    row = []
    for form in FORMS:
        h = hamiltonian(form, coarse, grid_mode(width, step), omega, lam)
        diff = sparse_low(h) - fock_e[form]
        row.append(diff[0])
        if (step, width) == (1.0, 10.0):
            assert np.max(np.abs(diff)) < 1e-6
    print(f" {step}, {width}: {row[0]:.2e} {row[1]:.2e} hartree")

# Electron spacing and its predicted leading coefficients
coefficient = {}
for form in FORMS:
    p2_psi = p2x @ psi[form]
    fourth = np.sum(p2_psi**2)
    if form == "velocity":
        p3_a = -(lam / omega) * (dx @ p2_psi @ fock[0].T)
        fourth += 4 * np.sum(psi[form] * p3_a)
    coefficient[form] = -fourth / 24
print("x spacing (bohr), length and velocity E0 errors (hartree)")
spaced = {}
for step in (0.4, 0.2, 0.1):
    grid = difference_electron(12.0, step)
    for form in FORMS:
        h = hamiltonian(form, grid, fock, omega, lam)
        spaced[form, step] = sparse_low(h)[0]
    print(f" {step}: {spaced['length', step]-e_ref:.4e}"
          f" {spaced['velocity', step]-e_ref:.4e}")
for form in FORMS:
    measured = (spaced[form, 0.1] - e_ref) / 0.1**2
    assert abs(measured / coefficient[form] - 1) < 0.03
    print(f"{form} h^2 coefficient: measured {measured:.6f},"
          f" predicted {coefficient[form]:.6f} hartree/bohr^2")

# Hopping that carries the vector potential in its translation operator
step = 0.4
grid = difference_electron(12.0, step)
nx = len(grid[0])
hop = sp.kron(sp.eye(nx, k=1), expm(step * lam / omega * fock[0]))
h = (sp.eye(nx * (nmax + 1)) / step**2 - (hop + hop.T) / (2 * step**2)
     + sp.kron(sp.diags(potential(grid[0])), sp.eye(nmax + 1))
     + sp.kron(sp.eye(nx), (fock[1] + omega**2 * fock[3]) / 2))
hop_gap = abs(sparse_low(h.tocsc())[0] - spaced["length", step])
plain_gap = abs(spaced["velocity", step] - spaced["length", step])
assert hop_gap < 1e-6 and plain_gap > 100 * hop_gap
print(f"h=0.4 bohr, distance to length form: plain {plain_gap:.2e},"
      f" gauge hopping {hop_gap:.1e} hartree")

# Hard-wall error and its decay law
boxed = {}
for wall in (4.0, 6.0, 8.0, 10.0, 15.0):
    grid = difference_electron(wall, 0.2)
    for form in FORMS:
        h = hamiltonian(form, grid, fock, omega, lam)
        boxed[form, wall] = sparse_low(h)[0]
print("wall L (bohr), length and velocity E0 errors (hartree), h=0.2")
wall_error = {}
for wall in (4.0, 6.0, 8.0, 10.0):
    for form in FORMS:
        wall_error[form, wall] = boxed[form, wall] - boxed[form, 15.0]
    print(f" {wall:.0f}: {wall_error['length', wall]:.3e}"
          f" {wall_error['velocity', wall]:.3e}")
assert abs(wall_error["velocity", 6.0]
           / wall_error["length", 6.0] - 1) < 0.15
dressed = np.sqrt(omega**2 + lam**2)


def log_ratio(mass):
    kappa = np.sqrt(2 * mass * (dressed / 2 - e_ref))
    return -4 * kappa + 2 * mass / kappa * np.log(10 / 8), kappa


mass = (dressed / omega)**2
predicted, kappa = log_ratio(mass)
bare = log_ratio(1.0)[0]
measured = np.log(wall_error["length", 10.0] / wall_error["length", 8.0])
assert abs(measured / predicted - 1) < 0.04
assert abs(measured - predicted) < abs(measured - bare)
print(f"outer region: Omega={dressed:.6f} hartree, mass={mass:.4f} m_e,"
      f" kappa={kappa:.5f} 1/bohr")
print(f"ln[error(10)/error(8)]: measured {measured:.4f},"
      f" predicted {predicted:.4f}, bare mass {bare:.4f}")

# Fault: length form without lam^2 x^2/2
unbound = []
for wall in (10.0, 20.0):
    grid = difference_electron(wall, 0.4)
    h = hamiltonian("length", grid, fock_mode(60, omega), omega, lam)
    h = h - lam**2 / 2 * sp.kron(sp.diags(grid[0]**2), sp.eye(61))
    unbound.append(sparse_low(h, 1, -lam**2 * wall**2 / 2 - 1.5)[0])
assert unbound[1] < unbound[0] - 3
print(f"without x^2 term: E0(L=10) = {unbound[0]:.4f},"
      f" E0(L=20) = {unbound[1]:.4f} hartree")
print("tests ok")
```

Running it gives:

```
omega = 0.4 hartree, lambda = 0.2 a.u., softening = 1 bohr
mode volume 4 pi/lambda^2 = 314.16 bohr^3
atom: E0 = -0.669777, E1-E0 = 0.394886 hartree
atom: <x^2> = 1.19161 bohr^2
reference: sinc step 0.3 bohr, half-width 15 bohr, N = 16
length: ground -0.45792891, first excited -0.13848756 hartree
velocity: ground -0.45792891, first excited -0.13848756 hartree
length form in eV: ground -12.46088, excitation 8.69244
largest difference of forms = 3.0e-10 hartree
1 - overlap after shear = 1.1e-15
Fock errors (hartree): N, length E0 E1, velocity E0 E1
 1: 6.53e-04 2.35e-02 7.23e-04 8.44e-03
 2: 5.74e-05 3.64e-03 3.86e-05 7.72e-04
 3: 6.06e-06 7.16e-04 2.06e-06 4.80e-05
 4: 7.59e-07 1.63e-04 1.06e-07 3.19e-06
 6: 1.77e-08 1.14e-05 2.87e-10 1.10e-08
 8: 6.10e-10 1.07e-06 7.82e-13 3.58e-11
truncated-P-squared errors, N=0,1,2 (hartree): -1.18e-02 -1.65e-05 -9.08e-06
lambda=0.02, length: photons 1.4545e-04, sum 1.4555e-04
lambda=0.02, velocity: photons 1.5417e-04, sum 1.5419e-04
omega=0.1 hartree, N=1 errors: length 2.19e-04, velocity 1.88e-02 hartree
omega=1.6 hartree, N=1 errors: length 6.65e-04, velocity 1.70e-05 hartree
photons at x=3 bohr: length 0.1286, velocity 0.0984
photons at x=6 bohr: length 0.7521, velocity 0.2270
photons at x=9 bohr: length 2.1334, velocity 0.3074
Q grid: step, half-width (a.u.), length and velocity E0 errors
 2.0, 10.0: -1.68e-03 -1.47e-03 hartree
 1.5, 10.5: -1.29e-05 -9.78e-06 hartree
 1.0, 4.0: 1.80e-04 2.26e-04 hartree
 1.0, 6.0: 6.33e-08 5.90e-08 hartree
 1.0, 10.0: -9.87e-12 -3.93e-12 hartree
x spacing (bohr), length and velocity E0 errors (hartree)
 0.4: -1.5206e-03 -1.0385e-03
 0.2: -3.7578e-04 -2.5528e-04
 0.1: -9.3683e-05 -6.3556e-05
length h^2 coefficient: measured -0.009368, predicted -0.009360 hartree/bohr^2
velocity h^2 coefficient: measured -0.006356, predicted -0.006347 hartree/bohr^2
h=0.4 bohr, distance to length form: plain 4.82e-04, gauge hopping 3.2e-15 hartree
wall L (bohr), length and velocity E0 errors (hartree), h=0.2
 4: 2.652e-03 2.662e-03
 6: 4.053e-05 4.077e-05
 8: 4.493e-07 4.528e-07
 10: 4.132e-09 4.167e-09
outer region: Omega=0.447214 hartree, mass=1.2500 m_e, kappa=1.30531 1/bohr
ln[error(10)/error(8)]: measured -4.6889, predicted -4.7939, bare mass -4.2878
without x^2 term: E0(L=10) = -0.9841, E0(L=20) = -6.3050 hartree
tests ok
```
